\section*{Deposition from linear shear flow onto a perfectly absorbing wall, part 2}

A carrier gas flows steadily in the direction of increasing $x$ along a flat wall at $y=0$, with speed $u=\gamma y$, where $\gamma$ is the shear rate in s$^{-1}$. It carries a dilute precursor with concentration $c(x,y)$, in molecules per volume, constant diffusivity $D$ and uniform inlet concentration $c_0$. The wall is inert for $x<0$. For $x>0$ it absorbs perfectly, so $c=0$ there. The gas has uniform properties, no reaction occurs in it, and it extends upwards without limit. The species balance is
\begin{equation}
\gamma y\frac{\partial c}{\partial x}
=D\left(\frac{\partial^2c}{\partial x^2}+\frac{\partial^2c}{\partial y^2}\right).
\label{full}
\end{equation}
Streamwise diffusion, the term $\partial^2c/\partial x^2$, is small for $x\gg\ell=\sqrt{D/\gamma}$. Without it, $\gamma y\,c_x=Dc_{yy}$, where these subscripts denote derivatives, with $c=c_0$ at $x=0$ and $c\to c_0$ far above the wall. The solution is
\begin{equation}
\frac{c}{c_0}=f(\eta)=\frac{1}{\Gamma(4/3)}\int_0^\eta e^{-s^3}\,ds ,
\label{profile}
\end{equation}
with $\eta=y/\delta(x)$, and it gives the Leveque law, called "the law" below:
\begin{equation}
J=\frac{Dc_0}{\Gamma(4/3)\,\delta}
=0.538\,c_0\left(\frac{\gamma D^2}{x}\right)^{1/3},\qquad
\delta=\left(\frac{9Dx}{\gamma}\right)^{1/3},\qquad
\bar J=\frac32J(L).
\label{recap}
\end{equation}
Here $J(x)$ is the local flux into the wall, in molecules per area and time, $\delta$ is the thickness of the depleted layer, and $\bar J$ is the mean flux over $0<x<L$. The law diverges at the edge $x=0$, but its integral is finite. Gas at the height $\delta$ passes over the length $x$ in the time
\begin{equation}
t_\delta=\frac{x}{\gamma\delta}=\frac{\delta^3}{9D}\,\frac1\delta=\frac{\delta^2}{9D}.
\label{transit}
\end{equation}

The numerical output at the end also lists two earlier checks. In one, the equation without streamwise diffusion was stepped forward in $x$ and compared with the law and with (\ref{profile}). The other tested the result $J\propto x^{-1/(m+2)}$ for a speed $u=\beta y^m$.

\subsection*{(g) Streamwise diffusion at the edge}

\emph{Does streamwise diffusion remove the divergence of the flux at $x=0$?}

\textbf{Solution.} At a distance $r\ll\ell$ from the edge, convection is of order $\gamma r\,c/r=\gamma c$ and diffusion of order $Dc/r^2$. Their ratio is $r^2/\ell^2$, so to leading order $c$ obeys Laplace's equation. Let $\theta$ be the polar angle measured from the absorbing wall. Then $c=0$ at $\theta=0$, and $\partial c/\partial\theta=0$ at $\theta=\pi$, on the inert wall. The separated solutions that stay finite at $r=0$ are
\begin{equation}
r^{\,n+1/2}\sin\!\left[\left(n+\tfrac12\right)\theta\right],\qquad n=0,1,2,\dots
\end{equation}
For $n\ge1$ the sine changes sign between $0$ and $\pi$. A concentration cannot be negative, so the term with $n=0$ must be present, and it dominates at small $r$:
\begin{equation}
c\simeq B\,r^{1/2}\sin\frac\theta2,\qquad
J=\frac{D}{r}\left.\frac{\partial c}{\partial\theta}\right|_{\theta=0}
=\frac{DB}{2}\,x^{-1/2},\qquad B>0 .
\end{equation}
The divergence is not removed but becomes stronger, because molecules can now also diffuse to the edge from above the inert wall. The flux remains integrable.

A two-dimensional numerical solution with streamwise diffusion shows how far this matters. Relative to the law (\ref{recap}), the local flux is about 25\% higher at $x=0.1\,\ell$ (the output lists 29\%, because the grid is coarse so close to the edge), 1\% higher at $x=\ell$, 1\% lower at $x=10\,\ell$ and 0.3\% lower at $x=55\,\ell$. The small deficit downstream may reflect the extra material already lost near the edge; this is a conjecture.

\subsection*{(h) A finite reaction velocity}

\emph{Let the wall consume precursor at the rate $kc_w$, where $c_w(x)$ is the concentration at the wall. Neglect streamwise diffusion. Find the flux at the edge, and bound the change in flux where $k$ is large.}

\textbf{Solution.} The wall condition is now $D\,\partial c/\partial y=kc_w$. Since $c_w\le c_0$, the flux cannot exceed $kc_0$. Near the edge the drop in concentration across the layer is of order $J\delta/D\le kc_0\delta/D$, which vanishes with $\delta$. Hence $c_w\to c_0$ and $J\to kc_0$, and the divergence is gone. A numerical solution with $\gamma=D=1$ and $k=0.1$ gave $J/(kc_0)=0.99$ at $x=10^{-4}$.

For large $k$ we use a comparison rule for $u\,c_x=Dc_{yy}$: raising the inlet or wall concentration cannot lower $c$ anywhere. The difference of the two solutions starts non-negative. If it had a negative minimum in $y$, its second derivative there would be non-negative, so that minimum could not deepen with $x$. The same argument covers the reactive wall, where a negative wall value would require a negative slope and hence a still lower value just above.

The gas at any $x>0$ is no richer than the inlet gas. Starting the problem with it therefore gives a concentration no higher than before, so $c$, and with it $c_w$, does not increase downstream. Fix a position $x$. Compare the true solution with one whose wall concentration is uniform and equal to $c_w(x)$. The true wall values upstream are at least as high, so the true concentration is nowhere lower up to $x$. Both solutions agree at the wall at $x$, so the true slope there is at least as large. By linearity the uniform case has the flux $J_{\rm abs}(1-c_w/c_0)$, where $J_{\rm abs}$ is the flux for perfect absorption. Hence $J\ge J_{\rm abs}(1-c_w/c_0)$.

For the upper limit, let $c_a$ be the concentration for perfect absorption and form $C=c_a+(D/k)\,\partial c_a/\partial y$. Differentiating $\gamma y\,\partial c_a/\partial x=D\,\partial^2c_a/\partial y^2$ with respect to $y$ shows that
\begin{equation}
\gamma y\frac{\partial C}{\partial x}-D\frac{\partial^2C}{\partial y^2}
=-\frac{\gamma D}{k}\frac{\partial c_a}{\partial x}\ge0 ,
\end{equation}
because $c_a$ falls downstream. At the wall both $c_a$ and $\partial^2c_a/\partial y^2$ vanish, so $D\,\partial C/\partial y=J_{\rm abs}=kC$ there, and $C$ obeys the reactive wall condition. It also starts no lower than $c_0$, since $\partial c_a/\partial y\ge0$. The extra non-negative source can only raise a negative minimum of $C-c$, so the comparison argument gives $c\le C$. At the wall this reads $c_w\le J_{\rm abs}/k$, that is $J\le J_{\rm abs}$. Inserting this limit on $c_w$ in the lower bound gives
\begin{equation}
J_{\rm abs}\left(1-\frac{J_{\rm abs}}{kc_0}\right)\le J\le J_{\rm abs}.
\label{bound}
\end{equation}
Perfect absorption is a good approximation where $k\gg J_{\rm abs}/c_0$.

\subsection*{(i) Growth of gallium arsenide}

\emph{GaAs is grown from trimethylgallium in hydrogen at 760~Torr in a horizontal channel. The hot floor is at 900~K, the channel height is $H=2$~cm and the mean speed is $U=100$~cm/s. Take $D=2.5$~cm$^2$/s, an inlet mole fraction of $10^{-4}$ and a lattice constant of 0.565~nm. Find the growth rate along the first 5~cm of hot floor.}

\textbf{Solution.} These are rough typical values. Assume that the flow is developed, that the gas is at the floor temperature, and that each absorbed precursor molecule supplies one gallium atom to the film, with arsenic in excess.

Developed flow between plates has the speed $u=Ay(H-y)$. Its mean is $AH^2/6=U$, and its slope at the floor is
\begin{equation}
\gamma=AH=\frac{6U}{H}=\frac{6\times100}{2}=300~\text{s}^{-1}.
\end{equation}
The ideal-gas law gives
\begin{equation}
c_0=10^{-4}\,\frac{1.013\times10^5}{1.381\times10^{-23}\times900}~\text{m}^{-3}
=8.15\times10^{14}~\text{cm}^{-3}.
\end{equation}
At $x=5$~cm,
\begin{align}
\delta&=\left(\frac{9\times2.5\times5}{300}\right)^{1/3}=0.72~\text{cm},\\
\frac{J}{c_0}&=0.538\left(\frac{300\times2.5^2}{5}\right)^{1/3}=3.88~\text{cm/s},\\
J&=3.17\times10^{15}~\text{cm}^{-2}\,\text{s}^{-1}.
\end{align}
The cubic cell of GaAs contains four gallium atoms, so each occupies $(0.565~\text{nm})^3/4=4.51\times10^{-23}$~cm$^3$. Multiplying by $J$ gives $1.43\times10^{-7}$~cm/s, or 5.1~$\mu$m/h.

The law gives 11.1, 8.8, 7.0 and 5.1~$\mu$m/h at 0.5, 1, 2 and 5~cm. The mean over 5~cm is $1.5\times5.14=7.7~\mu$m/h. The fraction of the precursor consumed is
\begin{equation}
\frac{\bar JL}{c_0UH}=\frac{1.5\times3.88\times5}{100\times2}=0.146 .
\end{equation}
With the linear profile, (\ref{transit}) says that gas at the height $\delta$ passes over the 5~cm in $5/(300\times0.721)$~s, or 23~ms. The parabolic profile is slower there by the factor $1-0.721/2=0.64$, which lengthens the time to 36~ms. The mean residence time $L/U$ is 50~ms. The mean speed of the channel therefore does not by itself tell how long the gas at the edge of the layer is exposed to the wall.

\subsection*{(j) What the estimate leaves out}

\emph{Size the neglected effects for this reactor, whose inert ceiling is at 300~K.}

\textbf{Solution.} First, the speed is $\gamma y(1-y/H)$, lower than $\gamma y$. Slower gas brings less precursor, and at 5~cm the relative slowing at the height $\delta$ is already $0.72/2=0.36$. A numerical solution with this profile and a closed ceiling gives a flux below the law by 4\% at 1~cm and 8\% at 5~cm. Far downstream the law fails altogether. The layer would fill the channel at $x=\gamma H^3/(9D)=107$~cm. Far enough downstream only the slowest separated solution $e^{-\lambda x}g(y)$ remains, and the flux falls exponentially. The estimate of 107~cm does not mark where this begins, because the ceiling is felt before the layer fills the channel.

Second, the gas above the floor is colder. Let $n\propto1/T$ be the total gas density and take $D\propto T^{1.75}$ at fixed pressure. In terms of the mole fraction, convection is weighted by $n$ and diffusion by $nD\propto T^{0.75}$. If the whole layer had one temperature, (\ref{recap}) would give
\begin{equation}
J\propto\left[n\,(nD)^2\right]^{1/3}\propto T^{(-1+1.5)/3}=T^{1/6},
\end{equation}
at fixed $\gamma$, $x$ and inlet mole fraction. At fixed speed, denser gas carries more precursor and nearly makes up for slower diffusion. If the molar flow $n\gamma$ is fixed instead, this compensation is lost and $J\propto(nD)^{2/3}\propto T^{1/2}$. With a linear temperature drop to the ceiling and the velocity profile held fixed, the numerical solution at 1~cm and 5~cm changes by no more than about 0.2\% of the law's flux. Holding the profile fixed is itself an approximation. The viscosity rises roughly as $T^{0.7}$ and is largest at the hot floor. At the same mean speed the shear rate there drops to about 240~s$^{-1}$, which lowers the flux by a further 6\% at 1~cm and 5\% at 5~cm. The totals below do not include this shift.

Third, a heavy molecule in a light gas drifts towards the cold side. For mole fraction $w$ and thermal diffusion factor $\alpha$, the upward diffusive flux is
\begin{equation}
-nD\left(\frac{\partial w}{\partial y}+\alpha w\,\frac{\partial\ln T}{\partial y}\right).
\end{equation}
The temperature gradient is $-300$~K/cm. With the rough value $\alpha=1$, the drift speed near the floor is $2.5\times300/900=0.83$~cm/s upwards. This is 24\% of $D/\delta=3.5$~cm/s at 5~cm, so the effect is not small. With all three effects included, the flux lies 11\% below the law at 1~cm and 18\% below it at 5~cm. For this linear temperature profile the growth rates become about 7.9 and 4.2~$\mu$m/h, and the decline between these two positions is steeper than the inverse cube root.

Fourth, absorption may be imperfect. Let a fraction $s$ of the molecules striking the wall stick. The striking rate is $c_w\bar v/4+J/2$, where $\bar v$ is the mean thermal speed and the second term accounts for the net flow towards the wall. Setting $J$ equal to $s$ times this rate gives
\begin{equation}
k=\frac{s\bar v/4}{1-s/2}.
\end{equation}
For a molecular mass of 114.8~u at 900~K and an assumed $s=0.01$, $k=102$~cm/s. By (\ref{bound}) the flux at 5~cm then falls by at most $3.88/102=3.8\%$. In the isothermal channel the computed reduction is 2.2\% at 5~cm and 4.1\% at 1~cm, relative to perfect absorption in the same channel.

Streamwise diffusion matters little here: $\ell=0.09$~cm, and the total deposited over 5~cm rises by 0.7\%. For buoyancy, rough hydrogen properties at 600~K give a Rayleigh number of 450, below the value 1708 at which a fluid layer heated from below starts to overturn. That criterion assumes small density differences, so here it is only a guide: with properties taken at 900~K or at 300~K the Rayleigh number would be about 76 or about 9500. The ratio of buoyancy to inertia, $\mathrm{Gr}/\mathrm{Re}^2=0.2$, with Reynolds number 57, shows that the flow may still be somewhat distorted; its effect on the flux was not computed.

Of the effects computed, and with the assumed values of $\alpha$ and $s$, thermal diffusion shifts the local flux at 1~cm and 5~cm most, although at 1~cm the lower shear rate caused by the viscosity is nearly as important. A real reactor also heats its gas while the precursor is depositing. The temperature then falls more steeply just above the floor than in the linear profile, so thermal diffusion can be considerably stronger than computed here, and the expanding gas accelerates. Trimethylgallium can also partly decompose in the hot gas near the floor, which changes the diffusing species. These changes were not sized. Nor does the law carry over unchanged to low pressure. At 76~Torr, with the same temperature and shear rate, $D$ is ten times larger and $\delta$ at 5~cm would be $10^{1/3}\times0.72=1.6$~cm. That is no longer small compared with the channel height, and the full channel problem must be solved. Most of the computed values used here are listed in the numerical output that follows.

\section*{Computed results}
\begin{verbatim}
Gamma(4/3) = 0.89298
prefactor 1/(9^(1/3) Gamma(4/3)) = 0.53837
march vs law, largest flux error = 0.001 %
march vs law, largest profile gap = 2.0e-06 of c0
exponent of J for u ~ y^0 = -0.5000
exponent of J for u ~ y^1 = -0.3333
exponent of J for u ~ y^2 = -0.2500
finite k: flux/(k c0) near the edge = 0.992
pressure = 760 Torr
wall, ceiling temperature = 900, 300 K
height = 2.0 cm, mean speed = 100 cm/s
D = 2.5 cm2/s, mole fraction = 1e-04
GaAs lattice constant = 0.565 nm
volume per Ga atom = 4.509e-23 cm3
shear rate = 300 1/s
inlet concentration c0 = 8.154e+14 1/cm3
J/c0 at 5 cm = 3.882 cm/s
J at 5 cm = 3.166e+15 1/(cm2 s)
x = 0.5 cm: delta = 0.335 cm, growth = 11.07 um/h
x = 1.0 cm: delta = 0.422 cm, growth = 8.79 um/h
x = 2.0 cm: delta = 0.531 cm, growth = 6.97 um/h
x = 5.0 cm: delta = 0.721 cm, growth = 5.14 um/h
mean growth over 0-5 cm = 7.71 um/h
precursor consumed over 5 cm = 14.6 %
transit time at height delta = 23.1 ms
Changes of local flux relative to the law:
parabola + ceiling, x=1 cm: -4.1 %
also cold ceiling, x=1 cm: -4.3 %
also thermal diffusion, x=1 cm: -10.6 %
parabola + ceiling, x=5 cm: -7.6 %
also cold ceiling, x=5 cm: -7.6 %
also thermal diffusion, x=5 cm: -18.4 %
thermal diffusion factor used = 1.0
wall velocity k at sticking 0.01 = 102 cm/s
finite sticking alone, x=1 cm: -4.1 %
finite sticking alone, x=5 cm: -2.2 %
edge length sqrt(D/shear) = 0.0913 cm
streamwise diffusion, x=0.009 cm: +29.1 %
streamwise diffusion, x=0.091 cm: +1.0 %
streamwise diffusion, x=0.913 cm: -1.0 %
streamwise diffusion, x=5.000 cm: -0.3 %
streamwise diffusion, total to 5 cm: +0.7 %
mean-temperature Reynolds number = 57
Rayleigh number = 450
Gr/Re^2 = 0.20
\end{verbatim}
